# Recovering Monotone Ion-Etch Yields from Rates under Broad Energy Spectra: verification in Python

```python
"""Recover a saturated ion-etch yield Y(E) from rates under broad spectra.

Result under test: the nonnegative, nondecreasing minimizer of
    sum(((A y-q)/sigma)^2) + lambda^2 |L y|^2
recovers Y from q_k = <Y>_k, the measured atoms removed per ion.
E is ion energy in eV. Each spectrum is E=c+h*sin(phase), phase uniform.
y contains yields at nodes equally spaced in sqrt(E), linear in E between
nodes. A averages y over spectra; L takes second differences; sigma is the
standard error of q. All synthetic rates use continuous test yields.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, linprog
from scipy.stats import norm

rng = np.random.default_rng(2718)
ion_flux = 1.0e16                         # cm^-2 s^-1
lattice_cm = constants.physical_constants["lattice parameter of silicon"][0]*100
silicon_density = 8/lattice_cm**3          # cm^-3
rate_per_yield = ion_flux/silicon_density*1e7*60   # nm/min
centres = np.geomspace(15.0, 200.0, 14)
half_widths = 0.7*centres
number_data = len(centres)
root_nodes = np.arange(2.0, 18.5001, 0.25)
nodes = root_nodes**2
number_nodes = len(nodes)
cumulative = np.tril(np.ones((number_nodes, number_nodes)))
curvature = np.diff(np.eye(number_nodes), n=2, axis=0)
phase = (np.arange(20000)+0.5)/20000*np.pi-np.pi/2
slope, threshold = 0.12, 18.0


def root_yield(energy):
    return slope*np.maximum(np.sqrt(np.maximum(energy, 0))-np.sqrt(threshold), 0)


def saturating_yield(energy):
    return 1.2*(1-np.exp(-np.maximum(energy-30.0, 0)/80.0))


def spectral_means(function, offset=0.0):
    return np.array([np.mean(function(c+offset+h*np.sin(phase)))
                     for c, h in zip(centres, half_widths)])


def response_matrix():
    extended = np.r_[nodes[0]-1.0, nodes, nodes[-1]+1.0]
    rows = []
    for c, h in zip(centres, half_widths):
        u = np.clip((extended-c)/h, -1, 1)
        ramp = ((c-extended)*np.arccos(u)+h*np.sqrt(1-u*u))/np.pi
        rows.append(np.diff(np.diff(ramp)/np.diff(extended)))
    return np.array(rows)


response = response_matrix()
for k in (0, 6, 13):
    energies = centres[k]+half_widths[k]*np.sin(phase)
    direct = np.array([np.mean(np.interp(energies, nodes, unit))
                       for unit in np.eye(number_nodes)])
    assert np.max(abs(direct-response[k])) < 1e-6

# One spectrum leaves one unpenalized combination undetermined; two suffice.
one = np.vstack((response[:1], curvature))
two = np.vstack((response[[0, -1]], curvature))
rank_one = np.linalg.matrix_rank(one, tol=1e-8)
rank_two = np.linalg.matrix_rank(two, tol=1e-8)
assert rank_one == number_nodes-1 and rank_two == number_nodes


def nonnegative_least_squares(matrix, target):
    """Active-set solution of min |matrix x-target|^2 with x>=0."""
    normal, projected = matrix.T@matrix, matrix.T@target
    x = np.zeros(matrix.shape[1])
    free = np.zeros(len(x), dtype=bool)
    tolerance = 1e-10*np.max(abs(projected))
    for _ in range(20*len(x)):
        descent = projected-normal@x
        descent[free] = -np.inf
        entering = np.argmax(descent)
        if descent[entering] <= tolerance:
            return x
        free[entering] = True
        while True:
            trial = np.zeros(len(x))
            trial[free] = np.linalg.solve(normal[np.ix_(free, free)],
                                          projected[free])
            if np.all(trial[free] > 0):
                x = trial
                break
            blocked = free & (trial <= 0)
            gap = np.maximum(x[blocked]-trial[blocked], 1e-300)
            x = x+np.min(x[blocked]/gap)*(trial-x)
            free &= x > 1e-13
            x[~free] = 0
    raise RuntimeError("active-set iteration did not finish")


def stacked_problem(data, errors, strength):
    matrix = np.vstack((response/errors[:, None], strength*curvature))
    return matrix, np.r_[data/errors, np.zeros(number_nodes-2)]


def recover(data, errors, strength):
    matrix, target = stacked_problem(data, errors, strength)
    return cumulative@nonnegative_least_squares(matrix@cumulative, target)


def misfit(y, data, errors):
    return np.sum(((response@y-data)/errors)**2)


def choose_and_recover(data, errors):
    low, high = np.log10(0.1), np.log10(3000.0)
    floor = misfit(recover(data, errors, 10**low), data, errors)
    goal = max(number_data, floor+1)
    for _ in range(16):
        middle = (low+high)/2
        if misfit(recover(data, errors, 10**middle), data, errors) > goal:
            high = middle
        else:
            low = middle
    strength = 10**low
    return recover(data, errors, strength), strength, floor, goal


def standard_errors(mean_yield):
    return np.hypot(0.03*mean_yield, 0.5/rate_per_yield)


true_means = spectral_means(root_yield)
errors = standard_errors(true_means)
data = true_means+errors*rng.normal(size=number_data)
fit, strength, floor, goal = choose_and_recover(data, errors)
fit_misfit = misfit(fit, data, errors)
assert abs(fit_misfit-goal) < 0.05
discretization = np.max(abs(response@root_yield(nodes)-true_means)/errors)
assert discretization < 0.1


def objective(y):
    return misfit(y, data, errors)+strength**2*np.sum((curvature@y)**2)


best = objective(fit)
increments = np.r_[fit[0], np.diff(fit)]
assert np.min(increments) > -1e-12
for i in range(number_nodes):
    generator = (np.arange(number_nodes) >= i).astype(float)
    assert objective(fit+1e-5*generator) >= best-1e-9
    decrease = min(1e-5, max(increments[i], 0))
    assert objective(fit-decrease*generator) >= best-1e-9

path = [recover(data, errors, value) for value in (1, 10, 100, 1000)]
path_misfit = np.array([misfit(y, data, errors) for y in path])
path_rough = np.array([np.sum((curvature@y)**2) for y in path])
assert np.all(np.diff(path_misfit) >= -1e-7)
assert np.all(np.diff(path_rough) <= 1e-9)

noise_limit = norm.ppf((1+0.99**(1/number_data))/2)
band_limit = noise_limit+0.1               # 0.1 allows for discretizing the test yield, not any monotone curve


def yield_band(energy, measured, uncertainty):
    weights = np.array([np.interp(energy, nodes, unit)
                        for unit in np.eye(number_nodes)])@cumulative
    scaled = response@cumulative/uncertainty[:, None]
    relative = measured/uncertainty
    inequalities = np.vstack((scaled, -scaled))
    limits = np.r_[relative+band_limit, -relative+band_limit]
    ends = []
    for sign in (1, -1):
        result = linprog(sign*weights, A_ub=inequalities, b_ub=limits,
                         bounds=(0, None), method="highs")
        ends.append(sign*result.fun if result.status == 0 else np.nan)
    return ends


def ensemble(function, count, window):
    means = spectral_means(function)
    uncertainty = standard_errors(means)
    truth_nodes = function(nodes)
    curves, recovered_error, shortcut_error = [], [], []
    covered = 0
    for _ in range(count):
        sample = means+uncertainty*rng.normal(size=number_data)
        y, value, _, _ = choose_and_recover(sample, uncertainty)
        curves.append(y)
        recovered_error.append(np.interp(window, nodes, y)-function(window))
        shortcut_error.append(np.interp(window, centres, sample)-function(window))
        matrix, target = stacked_problem(sample, uncertainty, value)
        free_fit = np.linalg.lstsq(matrix, target, rcond=None)[0]
        constrained_distance = np.linalg.norm(matrix@(y-truth_nodes))
        free_distance = np.linalg.norm(matrix@(free_fit-truth_nodes))
        assert constrained_distance <= free_distance*(1+1e-7)+1e-7
        if function is root_yield:
            inside = True
            for energy in (20.0, 50.0, 150.0):
                lower, upper = yield_band(energy, sample, uncertainty)
                inside &= bool(lower-1e-7 <= function(energy) <= upper+1e-7)
            covered += inside
    rms = [np.sqrt(np.mean(np.square(value)))
           for value in (recovered_error, shortcut_error)]
    assert rms[0] < rms[1]
    return np.array(curves), rms, covered


number_trials = 40
curves, root_rms, covered = ensemble(root_yield, number_trials,
                                     np.linspace(15, 30, 16))
assert covered >= 37
_, saturating_rms, _ = ensemble(saturating_yield, 20, np.linspace(25, 50, 26))

print(f"Si density {silicon_density:.4e} cm^-3; flux {ion_flux:.1e} cm^-2 s^-1")
print(f"rate for unit yield {rate_per_yield:.2f} nm/min")
print(f"spectra {number_data}; nodes {number_nodes}; range {nodes[0]:.2f}-{nodes[-1]:.2f} eV")
print(f"test slope {slope:.2f} eV^-1/2; threshold {threshold:.1f} eV")
print(f"rank with one spectrum {rank_one}; with two {rank_two}")
print("c(eV) h(eV) true, measured, fitted, sigma rates (nm/min)")
fitted_means = response@fit
for k in range(number_data):
    rates = rate_per_yield*np.array([true_means[k], data[k], fitted_means[k], errors[k]])
    print(f"{centres[k]:6.1f} {half_widths[k]:6.1f} "+" ".join(f"{v:7.2f}" for v in rates))
print(f"lambda {strength:.3f}; misfit {fit_misfit:.3f}; floor {floor:.3f}; target {goal:.3f}")
print("misfit at lambda 1,10,100,1000: "+" ".join(f"{v:.3f}" for v in path_misfit))
print("roughness at same lambdas: "+" ".join(f"{v:.3e}" for v in path_rough))
print(f"largest discretization error {discretization:.4f} sigma")
print(f"joint 99% noise limit {noise_limit:.3f}; band limit {band_limit:.3f} sigma")
print("E(eV): true fit bias scatter band_low band_high shortcut (atoms/ion)")
for energy in (15, 20, 30, 50, 100, 150, 200, 300):
    samples = np.array([np.interp(energy, nodes, y) for y in curves])
    truth = root_yield(energy)
    lower, upper = yield_band(energy, data, errors)
    assert lower-1e-7 <= truth <= upper+1e-7
    shortcut = np.interp(energy, centres, data, left=np.nan, right=np.nan)
    values = (truth, np.interp(energy, nodes, fit), samples.mean()-truth,
              samples.std(ddof=1), lower, upper, shortcut)
    print(f"{energy:3d}: "+" ".join(f"{v:7.4f}" for v in values))
print(f"band covers all three test energies in {covered}/{number_trials} trials")
print(f"root law, 15-30 eV RMS: fit {root_rms[0]:.4f}, shortcut {root_rms[1]:.4f} atoms/ion")
print(f"saturating law, 25-50 eV RMS: fit {saturating_rms[0]:.4f}, shortcut {saturating_rms[1]:.4f}")

# Illustrative model inputs size omissions, with the regularization held fixed.
# Collided ions lose energy; fast neutrals from charge exchange are left out.
neutral_ratio, sticking, chlorine_per_silicon = 200.0, 0.5, 3.0
coverage = np.array([brentq(lambda theta: sticking*neutral_ratio*(1-theta)
                            - chlorine_per_silicon*q*theta, 0, 1)
                     for q in true_means])
formula_coverage = 1/(1+chlorine_per_silicon*true_means/(sticking*neutral_ratio))
assert np.max(abs(coverage-formula_coverage)) < 1e-10
gas_density = 0.005*constants.torr/(constants.k*400.0)
collision_fraction = gas_density*5e-19*1e-3
fractions = (np.arange(100)+0.5)/100
tail_means = np.mean([spectral_means(lambda e: root_yield(u*e))
                      for u in fractions], axis=0)
molecular_means = spectral_means(lambda e: 2*root_yield(e/2))
altered = {
    "incomplete chlorination": coverage*true_means,
    "20% molecular ions": 0.8*true_means+0.2*molecular_means,
    "sheath collisions, ions only": (1-collision_fraction)*true_means+collision_fraction*tail_means,
    "+3 eV true-energy offset": spectral_means(root_yield, offset=3.0),
    "+5% flux error": 1.05*true_means,
    "spontaneous etching": true_means+neutral_ratio*1e-5,
}
baseline = recover(true_means, errors, strength)
print(f"neutral/ion ratio {neutral_ratio:.0f}; sticking {sticking:.1f}; Cl/Si {chlorine_per_silicon:.0f}")
print(f"minimum coverage {coverage.min():.4f}; collided fraction {collision_fraction:.4f}")
print("recovered-yield shifts at 30,100,200 eV (% of true yield)")
report = np.array([30.0, 100.0, 200.0])
for label, rates in altered.items():
    change = recover(rates, errors, strength)-baseline
    percent = 100*np.interp(report, nodes, change)/root_yield(report)
    print(label+": "+" ".join(f"{v:.2f}" for v in percent))
angle = np.degrees(np.arctan(np.sqrt(0.1/30.0)))
print(f"incidence angle for 0.1 eV transverse, 30 eV normal: {angle:.2f} deg")
print("tests ok")
```

Output:

```
Si density 4.9940e+22 cm^-3; flux 1.0e+16 cm^-2 s^-1
rate for unit yield 120.14 nm/min
spectra 14; nodes 67; range 4.00-342.25 eV
test slope 0.12 eV^-1/2; threshold 18.0 eV
rank with one spectrum 66; with two 67
c(eV) h(eV) true, measured, fitted, sigma rates (nm/min)
  15.0   10.5    3.13    3.29    3.93    0.51
  18.3   12.8    6.39    6.37    6.53    0.54
  22.3   15.6   10.58    9.28   10.22    0.59
  27.3   19.1   15.70   16.03   15.14    0.69
  33.3   23.3   21.79   21.97   21.25    0.82
  40.6   28.4   28.94   29.39   28.47    1.00
  49.6   34.7   37.27   37.20   36.76    1.22
  60.5   42.4   47.03   46.25   46.16    1.50
  73.9   51.7   58.37   56.56   56.87    1.82
  90.1   63.1   70.89   65.62   69.18    2.18
 110.0   77.0   84.73   84.35   83.36    2.59
 134.3   94.0  100.01   98.10   99.53    3.04
 163.9  114.7  116.89  123.61  117.66    3.54
 200.0  140.0  135.55  134.93  137.72    4.10
lambda 542.922; misfit 13.999; floor 0.204; target 14.000
misfit at lambda 1,10,100,1000: 0.291 0.959 6.180 24.371
roughness at same lambdas: 8.611e-02 9.280e-03 2.128e-04 5.462e-05
largest discretization error 0.0107 sigma
joint 99% noise limit 3.383; band limit 3.483 sigma
E(eV): true fit bias scatter band_low band_high shortcut (atoms/ion)
 15:  0.0000  0.0198  0.0185  0.0076  0.0000  0.0757  0.0274
 20:  0.0275  0.0480  0.0196  0.0084  0.0000  0.1008  0.0631
 30:  0.1482  0.1311 -0.0114  0.0062  0.0324  0.2239  0.1558
 50:  0.3394  0.3250 -0.0127  0.0120  0.1775  0.5107  0.3125
100:  0.6909  0.6771  0.0015  0.0163  0.4225  1.0022  0.6235
150:  0.9606  0.9476  0.0033  0.0199  0.5487  1.4559  0.9294
200:  1.1879  1.1960  0.0023  0.0289  0.7782  1.7661  1.1231
300:  1.5693  1.6208  0.0136  0.0636  1.1456  2.3150     nan
band covers all three test energies in 40/40 trials
root law, 15-30 eV RMS: fit 0.0183, shortcut 0.0309 atoms/ion
saturating law, 25-50 eV RMS: fit 0.0186, shortcut 0.0523
neutral/ion ratio 200; sticking 0.5; Cl/Si 3
minimum coverage 0.9673; collided fraction 0.0604
recovered-yield shifts at 30,100,200 eV (% of true yield)
incomplete chlorination: -0.21 -1.59 -3.01
20% molecular ions: -15.62 -0.96 3.28
sheath collisions, ions only: -4.13 -3.29 -2.82
+3 eV true-energy offset: 19.16 2.97 0.98
+5% flux error: 4.53 5.04 5.03
spontaneous etching: 2.06 0.20 0.17
incidence angle for 0.1 eV transverse, 30 eV normal: 3.30 deg
tests ok
```
